# Ionisation Coefficients from Electron-Injected and Hole-Injected Avalanche Gains: a numerical check

```python
"""
Result under test: in a uniform-field avalanche layer of width W, the gains
Mn (electrons injected) and Mp (holes injected) fix the local coefficients
    alpha = (Mn-1) ln(Mn/Mp) / (W (Mn-Mp))     electrons
    beta  = (Mp-1) ln(Mn/Mp) / (W (Mn-Mp))     holes
Electrons enter at x=0 and drift to x=W; holes enter at x=W and drift to x=0.
Lengths are in micrometres and coefficients in 1/micrometre unless stated.
The material numbers are illustrative assumptions, not a fit to a given material.
They serve only to size effects that the local, uniform-field model leaves out.
The breakdown margin and the warming results depend on the assumed field slopes.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq, fsolve

WIDTH = 1.0
GAIN_N, GAIN_P = 10.0, 4.0


def invert(gain_n, gain_p, width=WIDTH):
    """Derived formula: both coefficients from both gains."""
    if gain_n == gain_p:
        same = (1 - 1 / gain_n) / width
        return same, same
    scale = np.log(gain_n / gain_p) / (width * (gain_n - gain_p))
    return (gain_n - 1) * scale, (gain_p - 1) * scale


def transfer(alphas, betas, width=WIDTH):
    """Carry (Jn, Jp) from x=0 to x=W through equal slices."""
    alphas, betas = np.atleast_1d(alphas), np.atleast_1d(betas)
    step = width / len(alphas)
    total = np.eye(2)
    for a, b in zip(alphas, betas):
        total = expm(np.array([[a, b], [-a, -b]]) * step) @ total
    return total


def gains(alphas, betas):
    """Gains from the continuity equations and their boundary values."""
    t = transfer(alphas, betas)
    holes_at_zero = -t[1, 0] / t[1, 1]
    return 1 + holes_at_zero, 1 / t[1, 1]


def branching_gains(a, b, dead, cells=220):
    """Mean carrier count when each carrier must first travel 'dead'."""
    h = WIDTH / cells
    m = int(round(dead / h))
    assert abs(m * h - dead) < 1e-9
    index = np.arange(cells + 1)
    row, col = np.meshgrid(index, index, indexing="ij")
    lag = col - row

    def kernel(rate):
        w = np.where(lag >= m, h * rate * np.exp(-rate * (lag - m) * h), 0.0)
        w = np.where(lag == m, 0.5 * w, w)
        w = np.where(col == cells, 0.5 * w, w)
        return np.where(cells - row <= m, 0.0, w)

    def survival(rate):
        return np.exp(-rate * h * np.maximum(cells - index - m, 0))

    ke, kh = kernel(a), kernel(b)[::-1, ::-1]
    one = np.eye(cells + 1)
    matrix = np.block([[one - 2 * ke, -ke], [-kh, one - 2 * kh]])
    source = np.concatenate([survival(a), survival(b)[::-1]])
    count = np.linalg.solve(matrix, source)
    from_e, from_h = count[:cells + 1], count[cells + 1:]
    return (from_e[0] + from_h[0]) / 2, (from_e[-1] + from_h[-1]) / 2


# Main inversion, checked by three different roads
alpha, beta = invert(GAIN_N, GAIN_P)
delta, k = alpha - beta, beta / alpha
forward = gains(alpha, beta)
assert np.allclose(forward, (GAIN_N, GAIN_P), rtol=1e-10)
counted = branching_gains(alpha, beta, 0.0)
assert np.allclose(counted, (GAIN_N, GAIN_P), rtol=1e-3)  # grid error
target = np.array([1 / GAIN_N, 1 / GAIN_P])
blind, _, flag, _ = fsolve(
    lambda c: 1 / np.array(gains(c[0], c[1])) - target,
    [1.0, 0.5], full_output=True)
assert flag == 1 and np.allclose(blind, (alpha, beta), rtol=1e-6)

# Round trip for random coefficients below breakdown, either carrier ahead
rng = np.random.default_rng(4)
tried, hole_led, worst = 0, 0, 0.0
while tried < 200:
    a, b = rng.uniform(0.05, 3.0, 2)
    if transfer(a, b)[1, 1] < 0.02:
        continue
    back = invert(*gains(a, b))
    worst = max(worst, abs(back[0] / a - 1), abs(back[1] / b - 1))
    tried += 1
    hole_led += b > a
assert worst < 1e-6 and 0 < hole_led < tried

# Equal-gain limit
equal_gain = gains(0.6, 0.6)[0]
assert abs(invert(equal_gain, equal_gain)[0] - 0.6) < 1e-9
assert abs(invert(equal_gain, equal_gain * (1 + 1e-6))[0] - 0.6) < 1e-5

# Avalanche integral and breakdown at fixed ratio k
integral = quad(lambda x: alpha * np.exp(-delta * x), 0, WIDTH)[0]
assert abs(integral - (1 - 1 / forward[0])) < 1e-9
critical = np.log(1 / k) / (1 - k)
critical_root = brentq(lambda s: transfer(s, k * s)[1, 1], 0.5, 3.0)
assert abs(critical - critical_root) < 1e-9 and alpha * WIDTH < critical

# Assumed material values
FIELD = 0.55                      # MV/cm
SLOPE_N, SLOPE_P = 3.5, 4.5       # MV/cm, in exp(-slope/field)
THRESHOLD, GAP = 3.0, 1.45        # eV
MASS, PERMITTIVITY = 0.07, 12.5   # electron masses, relative
DOPING = 1e15                     # cm^-3
DRIFT, WARMING = 0.015, 10.0      # V/K, K
bias = FIELD * 100 * WIDTH        # V


def coefficients(field):
    """Field dependence anchored to the inverted pair at FIELD."""
    shift = 1 / np.asarray(field) - 1 / FIELD
    return alpha * np.exp(-SLOPE_N * shift), beta * np.exp(-SLOPE_P * shift)


def shifts(pair):
    """Percentage change relative to the inverted pair."""
    return 100 * (pair[0] / alpha - 1), 100 * (pair[1] / beta - 1)


# Dead space: find the coefficients that give the same two gains
dead = THRESHOLD / (FIELD * 100)
active, _, flag, _ = fsolve(
    lambda c: 1 / np.array(branching_gains(c[0], c[1], dead)) - target,
    [alpha / (1 - alpha * dead), beta / (1 - beta * dead)], full_output=True)
assert flag == 1 and min(active) > 0
assert np.allclose(branching_gains(*active, dead), (GAIN_N, GAIN_P), rtol=1e-5)
mean_rate = 1 / (dead + 1 / active)
dead_shift = shifts(mean_rate)
lowered = branching_gains(alpha, beta, dead)
assert lowered[0] < GAIN_N and lowered[1] < GAIN_P

# Field tilt from residual doping, same mean field
tilt = (const.e * DOPING * 1e6 * WIDTH * 1e-6
        / (PERMITTIVITY * const.epsilon_0)) / 1e8
centres = (np.arange(200) + 0.5) / 200 - 0.5
tilt_up = gains(*coefficients(FIELD + tilt * centres))
tilt_down = gains(*coefficients(FIELD - tilt * centres))
up_shift, down_shift = shifts(invert(*tilt_up)), shifts(invert(*tilt_down))

# Hole run with some electrons entering at x=0
STRAY = 0.05
t = transfer(alpha, beta)
apparent = STRAY + ((1 - STRAY) - t[1, 0] * STRAY) / t[1, 1]
assert abs(apparent - ((1 - STRAY) * GAIN_P + STRAY * GAIN_N)) < 1e-9
stray_pair = invert(GAIN_N, apparent)
stray_shift = shifts(stray_pair)

# Breakdown field and warming at fixed bias
break_field = brentq(lambda f: transfer(*coefficients(f))[1, 1],
                     FIELD, 1.1 * FIELD)
warm_field = FIELD * (1 - DRIFT * WARMING / (break_field * 100 * WIDTH))
warm = gains(*coefficients(warm_field))
warm_shift = shifts(invert(*warm))

# Tunnelling: two-band barrier, summed over transverse wavevector (eV, nm)
kinetic = const.hbar**2 / (2 * MASS * const.m_e) / const.e * 1e18
force = FIELD * 0.1               # eV/nm


def action(k_side):
    half = np.sqrt(GAP**2 / 4 + kinetic * GAP * k_side**2)
    # energy = half*sin(angle) removes the end-point square roots
    area = quad(lambda u: (half * np.cos(u))**2, -np.pi / 2, np.pi / 2)[0]
    return 2 * area / (np.sqrt(kinetic * GAP) * force)


action_zero = np.pi * GAP**1.5 / (4 * np.sqrt(kinetic) * force)
assert abs(action(0.0) / action_zero - 1) < 1e-9
spread = np.pi * np.sqrt(kinetic * GAP) / force
states = quad(lambda q: q / (2 * np.pi) * np.exp(action_zero - action(q)),
              0, 7 / np.sqrt(spread))[0]
assert abs(states * 4 * np.pi * spread - 1) < 1e-6
tunnel = (const.e**2 * bias / (np.pi * const.hbar) * states
          * np.exp(-action_zero) * 1e14)      # A/cm^2
DIAMETER, PRIMARY = 30.0, 10.0                # micrometre, nA
tunnel_current = tunnel * np.pi * (DIAMETER * 1e-4 / 2)**2 * 1e9

print(f"Width: {WIDTH:.1f} um; gains Mn, Mp: {GAIN_N:.0f}, {GAIN_P:.0f}")
print(f"Gain ratio: {GAIN_N / GAIN_P:.3f}; its log: "
      f"{np.log(GAIN_N / GAIN_P):.5f}")
print(f"alpha - beta: {delta:.5f} 1/um")
print(f"alpha: {alpha:.5f} 1/um = {alpha * 1e4:.4e} 1/cm")
print(f"beta: {beta:.5f} 1/um = {beta * 1e4:.4e} 1/cm")
print(f"Ratio k = beta/alpha: {k:.5f}")
print(f"Gains from continuity equations: {forward[0]:.6f}, {forward[1]:.6f}")
print(f"Gains from carrier counting: {counted[0]:.4f}, {counted[1]:.4f}")
print(f"Blind root search: {blind[0]:.5f}, {blind[1]:.5f} 1/um")
print(f"Round trips: {tried}, with beta > alpha: {hole_led}")
print(f"Largest relative round-trip error: {worst:.1e}")
print(f"Avalanche integral, electron injection: {integral:.5f}")
print(f"alpha*W: {alpha * WIDTH:.4f}; at breakdown for same k: {critical:.4f}")
print("Assumed material values:")
print(f"Field: {FIELD:.2f} MV/cm; voltage across layer: {bias:.0f} V")
print(f"Field slopes n, p: {SLOPE_N:.1f}, {SLOPE_P:.1f} MV/cm")
print(f"Threshold: {THRESHOLD:.1f} eV; gap: {GAP:.2f} eV")
print(f"Tunnelling mass: {MASS:.2f} m_e; permittivity: {PERMITTIVITY:.1f}")
print(f"Doping: {DOPING:.0e} cm^-3; drift: {DRIFT * 1e3:.0f} mV/K")
print(f"Dead space: {dead * 1e3:.1f} nm = {100 * dead / WIDTH:.1f} % of W")
print(f"Gains if dead space is added, coefficients kept: "
      f"{lowered[0]:.2f}, {lowered[1]:.2f}")
print(f"Active rates alpha*, beta* restoring the gains: "
      f"{active[0]:.4f}, {active[1]:.4f} 1/um")
print(f"Long-path rates with dead space: {mean_rate[0]:.4f}, "
      f"{mean_rate[1]:.4f} 1/um")
print("Shifts below: alpha, beta relative to the local inversion")
print(f"Dead space, long-path rates: {dead_shift[0]:+.1f}, {dead_shift[1]:+.1f} %")
print(f"Field change across layer from doping: {tilt:.4f} MV/cm")
print(f"Gains, field rising with x: {tilt_up[0]:.3f}, {tilt_up[1]:.3f}")
print(f"Shifts, field rising: {up_shift[0]:+.2f}, {up_shift[1]:+.2f} %")
print(f"Gains, field falling with x: {tilt_down[0]:.3f}, {tilt_down[1]:.3f}")
print(f"Shifts, field falling: {down_shift[0]:+.2f}, {down_shift[1]:+.2f} %")
print(f"Stray electrons in hole run: {100 * STRAY:.0f} %; "
      f"apparent Mp: {apparent:.3f}")
print(f"Shifts, stray electrons: {stray_shift[0]:+.1f}, "
      f"{stray_shift[1]:+.1f} %; apparent k: "
      f"{stray_pair[1] / stray_pair[0]:.4f}")
print(f"Breakdown field: {break_field:.4f} MV/cm, "
      f"{100 * (break_field / FIELD - 1):.2f} % above operation")
print(f"Gains after {WARMING:.0f} K warming: {warm[0]:.2f}, {warm[1]:.2f}")
print(f"Shifts, warming: {warm_shift[0]:+.1f}, {warm_shift[1]:+.1f} %")
print(f"Tunnelling exponent: {action_zero:.1f}")
print(f"Tunnelling current density: {tunnel:.1e} A/cm^2")
print(f"Device diameter: {DIAMETER:.0f} um; primary current: {PRIMARY:.0f} nA")
print(f"Tunnelling current before gain: {tunnel_current:.1e} nA")
print(f"Tunnelling / primary photocurrent: {tunnel_current / PRIMARY:.1e}")
print("verified")
```

Running it gives:

```
Width: 1.0 um; gains Mn, Mp: 10, 4
Gain ratio: 2.500; its log: 0.91629
alpha - beta: 0.91629 1/um
alpha: 1.37444 1/um = 1.3744e+04 1/cm
beta: 0.45815 1/um = 4.5815e+03 1/cm
Ratio k = beta/alpha: 0.33333
Gains from continuity equations: 10.000000, 4.000000
Gains from carrier counting: 10.0007, 4.0002
Blind root search: 1.37444, 0.45815 1/um
Round trips: 200, with beta > alpha: 105
Largest relative round-trip error: 1.7e-14
Avalanche integral, electron injection: 0.90000
alpha*W: 1.3744; at breakdown for same k: 1.6479
Assumed material values:
Field: 0.55 MV/cm; voltage across layer: 55 V
Field slopes n, p: 3.5, 4.5 MV/cm
Threshold: 3.0 eV; gap: 1.45 eV
Tunnelling mass: 0.07 m_e; permittivity: 12.5
Doping: 1e+15 cm^-3; drift: 15 mV/K
Dead space: 54.5 nm = 5.5 % of W
Gains if dead space is added, coefficients kept: 5.26, 2.55
Active rates alpha*, beta* restoring the gains: 1.7079, 0.5096 1/um
Long-path rates with dead space: 1.5624, 0.4958 1/um
Shifts below: alpha, beta relative to the local inversion
Dead space, long-path rates: +13.7, +8.2 %
Field change across layer from doping: 0.0145 MV/cm
Gains, field rising with x: 9.894, 3.956
Shifts, field rising: -0.10, -0.40 %
Gains, field falling with x: 10.222, 4.087
Shifts, field falling: +0.26, +0.69 %
Stray electrons in hole run: 5 %; apparent Mp: 4.300
Shifts, stray electrons: -3.0, +6.7 %; apparent k: 0.3667
Breakdown field: 0.5644 MV/cm, 2.62 % above operation
Gains after 10 K warming: 9.08, 3.68
Shifts, warming: -1.7, -2.2 %
Tunnelling exponent: 33.8
Tunnelling current density: 1.4e-06 A/cm^2
Device diameter: 30 um; primary current: 10 nA
Tunnelling current before gain: 9.9e-03 nA
Tunnelling / primary photocurrent: 9.9e-04
verified
```
